\section*{Opposite valley Chern numbers from massive Dirac points in twisted graphene}

\section{The decision: one smooth phase or several patches}

Suppose a calculation on twisted bilayer graphene keeps a single flat band, and its Bloch states are to be interpolated over the moir\'e Brillouin zone. One must decide whether to seek one smooth, periodic phase for these states or to divide the zone into patches. The answer depends on the Chern number. With cell-periodic states $|u\rangle$, define
\begin{equation}
\mathbf A=i\langle u|\nabla u\rangle,\quad
\Omega=\partial_xA_y-\partial_yA_x,\quad
C=\frac1{2\pi}\int_{\rm BZ}\Omega\,d^2k .
\end{equation}
If the phase were smooth and periodic, Stokes' theorem would turn the integral into line integrals along opposite zone edges, which cancel. A nonzero $C$ therefore rules out such a phase.

Without a sublattice mass the two flat bands of one valley touch at two Dirac points. A weak mass separates them. I calculate $C$ for each band in one valley, called its valley Chern number, treating electrons as independent and neglecting spin-orbit coupling.

\section{Simple case: one massive cone}

Near a Dirac point let
\begin{equation}
H=v(\chi q_x\sigma_x+q_y\sigma_y)+M\sigma_z=\mathbf d\cdot\boldsymbol\sigma ,
\end{equation}
where $v>0$ is an energy times a length, $\chi=\pm1$ is the chirality and $M$ is the mass. Write $\mathbf d$ in polar angles $(\vartheta,\varphi)$. The state
\begin{equation}
|u_-\rangle=\begin{pmatrix}-\sin(\vartheta/2)\,e^{-i\varphi}\\ \cos(\vartheta/2)\end{pmatrix}
\end{equation}
has energy $-|\mathbf d|$. For instance, the first row of $H|u_-\rangle/|\mathbf d|$ is
$e^{-i\varphi}[-\cos\vartheta\sin(\vartheta/2)+\sin\vartheta\cos(\vartheta/2)]=e^{-i\varphi}\sin(\vartheta/2)$, which is minus the first component. The second row gives $-\cos(\vartheta/2)$ in the same way.

Only the first component has a varying phase, and the derivatives of the real amplitudes cancel by normalization. Hence
\begin{equation}
\mathbf A_-=i\sin^2(\vartheta/2)(-i\nabla\varphi)=\sin^2(\vartheta/2)\nabla\varphi .
\label{eq:A}
\end{equation}
For $M>0$ the centre $q=0$ has $\vartheta=0$, so this gauge is regular throughout a disc of radius $R$. Round its edge $\varphi$ changes by $2\pi\chi$, and $\cos\vartheta=M/\sqrt{M^2+v^2R^2}$. The flux is
\begin{equation}
\Phi_-=2\pi\chi\sin^2(\vartheta/2)=\pi\chi(1-\cos\vartheta).
\end{equation}
For $M<0$ the centre has $\vartheta=\pi$. Multiplying the state by $e^{i\varphi}$ removes the singularity there and subtracts $\nabla\varphi$ from $\mathbf A_-$, leaving $-\cos^2(\vartheta/2)\nabla\varphi$. The flux is then $-\pi\chi(1+\cos\vartheta)$. Both signs are contained in
\begin{equation}
\Phi_-(R)=\pi\chi\,{\rm sgn}M\left[1-\frac{|M|}{\sqrt{M^2+v^2R^2}}\right].
\label{eq:disc}
\end{equation}

Two limits show what this means. If $|M|\gg vR$, the bracket is approximately $v^2R^2/(2M^2)$: a large mass spreads the curvature well beyond the disc. If $M\to0$ at fixed $R$, the flux tends to $\pi\chi\,{\rm sgn}M$, half of the $2\pi$ that makes one Chern unit. One cone cannot supply an integer, so the rest of the zone has to be included.

\section{Generalization: two cones in a closed zone}

\subsection{Zero mass}

At zero mass the valley has the symmetry $C_{2z}\mathcal T$, a half turn in the plane combined with time reversal. It preserves $\mathbf k$, is antiunitary and squares to $+1$. Written as $U$ times complex conjugation, with $U$ independent of $\mathbf k$, it gives $UH_0^*(\mathbf k)U^\dagger=H_0(\mathbf k)$.

Where a band is nondegenerate, $U|u^*\rangle=e^{i\lambda}|u\rangle$. The connection of the left side is
$i\langle u|\nabla u\rangle^*=-\mathbf A$, because $\mathbf A$ is real; that of the right side is $\mathbf A-\nabla\lambda$. Thus $\mathbf A=\nabla\lambda/2$, and $\Omega=0$ away from the touchings. At a touching the curvature is undefined, and a loop round a linear Dirac point has phase $\pi$ modulo $2\pi$, as \eqref{eq:A} gives at $\vartheta=\pi/2$.

\subsection{Weak mass outside the discs}

Let $H=H_0+mS$, where $S$ is the sublattice operator. The half turn exchanges sublattices, so $US^*U^\dagger=-S$. The symmetry now maps $m$ to $-m$, and
\begin{equation}
\Omega(\mathbf k;-m)=-\Omega(\mathbf k;m).
\end{equation}
Assume that the flat pair is separated from remote bands at every $\mathbf k$, and that its two bands touch only at linear Dirac points $K_1$ and $K_2$. Outside fixed discs around these points all relevant gaps have a positive lower bound. The curvature is then smooth in $m$ and, being odd, is $O(m)$. Its integral outside the discs vanishes as $m\to0$.

\subsection{Weak mass inside a disc}

Inside a disc choose two smooth orthonormal states spanning the flat pair, and collect them as the columns of $W$. At $m=0$ choose them so that the symmetry acts as $\sigma_x$ times complex conjugation. The matrices $1,\sigma_x,\sigma_y$ are even under it and $\sigma_z$ is odd. Hence $H_0$ has $d_z=0$, while the projected $S$ is proportional to $\sigma_z$.

For $m\ne0$ let the first-order change of $W$ point into the remote bands. Such a change adds nothing to the projected Hamiltonian at first order, so
\begin{equation}
d_z=m[\mu_a+O(R)+O(m)],\qquad M_a=m\mu_a ,
\end{equation}
with $\mu_a\ne0$ assumed. For small $R$ and $m$, $d_z$ has the sign of $M_a$ throughout the disc.

Write the lower state as $|u\rangle=W c$. Then
\begin{equation}
\mathbf A=i c^\dagger\nabla c+c^\dagger(iW^\dagger\nabla W)c .
\end{equation}
The second term is bounded and independent of the phase of $c$, so its loop integral is $O(R)$. The first is the connection of the simple case, now with the angles of the full $\mathbf d$. As $m\to0$, $\vartheta\to\pi/2$ on the edge while $\varphi$ winds $\chi_a$ times, so its flux tends to $\pi\chi_a\,{\rm sgn}M_a$. Curvature of the energy surfaces does not alter this limit.

Take $m\to0$ first and $R\to0$ second. Since $C$ is an integer and stays constant while the gaps remain open,
\begin{equation}
C_{\rm lower}=\frac12\sum_{a=1}^{2}\chi_a\,{\rm sgn}M_a .
\label{eq:C}
\end{equation}
The projector on the pair remains smooth through $m=0$, even at the Dirac points. Its total curvature is odd under $C_{2z}\mathcal T$ and vanishes there, so the total Chern number is zero. The remote gaps keep it zero at finite mass, whence $C_{\rm upper}=-C_{\rm lower}$.

Equal chiralities and equal mass signs give magnitude one. Equal chiralities with opposite masses give zero. So do opposite chiralities with equal masses, the arrangement of the two valleys of monolayer graphene with a staggered sublattice potential.

\subsection{What the sign refers to}

Exchanging the two basis states reverses both $\chi_a$ and $M_a$. ``Same sign'' therefore needs a common frame, or an expression that needs no frame. Project the velocity operators and the mass term on the Dirac doublet, obtaining $V_x$, $V_y$ and $\mathcal M$. In the frame above they are $v\chi\sigma_x$, $v\sigma_y$ and $M\sigma_z$. Since ${\rm tr}(\sigma_x\sigma_y\sigma_z)=2i$,
\begin{equation}
\frac{{\rm Im\,tr}(V_xV_y\mathcal M)}{{\rm tr}(V_x^2)}
=\frac{2\chi v^2M}{2v^2}=\chi M .
\label{eq:trace}
\end{equation}
A trace does not depend on the basis, so this can be evaluated directly from numerical eigenvectors.

\section{The twisted bilayer}

\subsection{Zero modes in the first shell}

In the continuum model each layer has $h(\mathbf q)=\hbar v_F\boldsymbol\sigma\cdot\mathbf q$ in the chosen valley. At $K_1$ a layer-1 wave at its own Dirac momentum couples to three layer-2 waves at $\mathbf q_j=k_\theta\mathbf n_j$, where $\mathbf n_0=(0,-1)$ and the others follow by $120^\circ$ rotations. With $\phi_j=2\pi j/3$ the tunnelling matrices are
\begin{equation}
T_j=w_0+w_1(\cos\phi_j\,\sigma_x+\sin\phi_j\,\sigma_y).
\end{equation}
Both $h$ and $T_j$ are invariant under $\sigma_x$ times complex conjugation, while $\sigma_z$ changes sign.

Keep these four waves and put $\epsilon=\hbar v_Fk_\theta$, $\alpha=w_1/\epsilon$, $\eta=w_0/w_1$. At zero energy the layer-2 equations give
\begin{equation}
\psi_j=-\frac{\boldsymbol\sigma\cdot\mathbf n_j}{\epsilon}T_j\psi_0 ,
\end{equation}
since $(\boldsymbol\sigma\cdot\mathbf n_j)^2=1$. The layer-1 equation requires $\sum_jT_j(\boldsymbol\sigma\cdot\mathbf n_j)T_j\psi_0=0$. For $j=0$,
\begin{equation}
T_0\sigma_yT_0=w_0^2\sigma_y+w_0w_1\{\sigma_x,\sigma_y\}+w_1^2\sigma_x\sigma_y\sigma_x
=(w_0^2-w_1^2)\sigma_y .
\end{equation}
The other terms are this one rotated by $\pm120^\circ$, and the three sum to zero. Both components of $\psi_0$ are therefore free: there is a doublet at zero energy.

Its norm contains $T_0^2=w_0^2+w_1^2+2w_0w_1\sigma_x$ and the rotated copies. The vector parts cancel, giving
\begin{equation}
D=1+\frac{3(w_0^2+w_1^2)}{\epsilon^2}=1+3\alpha^2(1+\eta^2).
\end{equation}

\subsection{Projected mass and chirality}

A unit mass in layer 1 contributes $\sigma_z/D$. In layer 2, $\boldsymbol\sigma\cdot\mathbf n_j$ anticommutes with $\sigma_z$, so each wave contributes $-T_j\sigma_zT_j/\epsilon^2$ before normalization. Expanding as above, $T_j\sigma_zT_j=(w_0^2-w_1^2)\sigma_z$. The two responses are
\begin{equation}
r_{\rm home}=\frac1D,\qquad r_{\rm away}=\frac{3\alpha^2(1-\eta^2)}D .
\label{eq:response}
\end{equation}

For the velocity, the $j=0$ wave contributes, apart from $1/\epsilon^2$,
\begin{align}
T_0\sigma_y\sigma_x\sigma_yT_0&=-(w_0^2+w_1^2)\sigma_x-2w_0w_1,\\
T_0\sigma_y\sigma_y\sigma_yT_0&=(w_0^2-w_1^2)\sigma_y .
\end{align}
Summing over the three rotations removes the scalar term and the anisotropic part. What remains is three times the mean of the two coefficients, $3(-2w_1^2)/2=-3w_1^2$, for either direction. Thus
\begin{equation}
\frac{v_*}{v_F}=\frac{1-3\alpha^2}{D}.
\end{equation}
Because both components carry the same factor, $\chi=+1$. Reversing $v_*$ rotates $(\sigma_x,\sigma_y)$ by $180^\circ$ and leaves $\chi$ unchanged.

At $K_2$ the layers exchange roles and $\mathbf n_j\to-\mathbf n_j$. This vector enters the mass and velocity twice, so the same results hold and $\chi=+1$ again. Equal masses in both layers thus give equal projected masses. They have the sign of the bare mass if $3\alpha^2(\eta^2-1)<1$, which includes every $\eta\le1$. As $\alpha\to0$ the layers decouple, with $r_{\rm home}\to1$, $r_{\rm away}\to0$ and $v_*\to v_F$, as they should.

Time reversal supplies the other valley: $H'(\mathbf k)=H^*(-\mathbf k)$. Conjugation and the reversed derivative together give $\mathbf A'(\mathbf k)=\mathbf A(-\mathbf k)$, and one more derivative gives $\Omega'(\mathbf k)=-\Omega(-\mathbf k)$. The corresponding bands have opposite Chern numbers.

\section{Numbers at a twist of $1.20^\circ$}

\subsection{Scales and local response}

Take $v_F=10^6$ m/s, lattice constant $a=0.246$ nm, $w_1=110$ meV and $w_0=77$ meV, which are rough typical parameters. Then $\hbar v_F=658.2$ meV nm and $k_\theta=(8\pi/3a)\sin(\theta/2)=0.3566$ nm$^{-1}$, so $\epsilon=234.7$ meV. Hence $\alpha=110/234.7=0.469$, $\eta=0.70$ and
\begin{equation}
D=1+3(0.4686)^2(1+0.49)=1.98 .
\end{equation}
The first-shell responses are $r_{\rm home}=0.505$ and $r_{\rm away}=0.170$, and $v_*/v_F=0.172$.

Diagonalizing the model at the Dirac points with 37 moir\'e reciprocal vectors per layer and using \eqref{eq:trace} gives $0.381$ and $0.160$. The velocity ratio has magnitude $0.131$. Relative to this larger calculation, the first shell overestimates the response to equal masses by 25\% and the velocity by 32\%, but it gives the right signs for both mass responses.

For 10 meV in both layers,
\begin{equation}
M_1=M_2=(0.3807+0.1602)\times10=5.41\ {\rm meV},
\end{equation}
and direct diagonalization gives a gap of 10.8 meV at each Dirac point, equal to $2M_a$ at this precision.

Equation \eqref{eq:disc} can be compared with the full bands. For a 1 meV mass and a circle of radius $0.02k_\theta$, the phase accumulated by 36 successive eigenvectors is 1.063 rad. The formula, with the projected mass and velocity, gives 1.066 rad.

\subsection{The whole zone}

For the zone I use an $18\times18$ mesh and 19 reciprocal vectors per layer. The flux of a mesh cell is minus the argument of the product of the four overlaps between neighbouring eigenvectors round it. The sum over cells, divided by $2\pi$, is $C$. This needs no Dirac approximation.

At zero mass two of the 324 cells carry flux of magnitude $\pi$, one at each moir\'e corner. The smallest direct gap to a remote band on the mesh is 45 meV. With the zone centre, which the mesh omits, the pair spans 70 meV in energy, so at this angle the bands are isolated but only moderately flat. The Chern numbers with mass are:
\begin{center}
\begin{tabular}{lccc}
Layer masses (meV) & $M_1,M_2$ (meV) & $C_{\rm lower}$ & $C_{\rm upper}$\\
$2,\ 2$ & $1.08,\ 1.08$ & $+1$ & $-1$\\
$10,\ 10$ & $5.41,\ 5.41$ & $+1$ & $-1$\\
$-10,\ -10$ & $-5.41,\ -5.41$ & $-1$ & $+1$\\
$10,\ -10$ & $2.21,\ -2.21$ & $0$ & $0$\\
$10,\ 0$ & $3.81,\ 1.60$ & $+1$ & $-1$
\end{tabular}
\end{center}
With 10 meV in both layers, the other valley gives $-1$ and $+1$.

The integer does not require the flux to stay concentrated. Blocks of $3\times3$ cells round the two Dirac points hold 76\% of the lower-band flux at 2 meV, but 23\% at 10 meV. Equation \eqref{eq:disc} explains the change. A block has the area of a disc with $R=0.054$ nm$^{-1}$, so $v_*R$, with $\hbar$ included in $v_*$, is about 4.7 meV. The bracket is then 0.77 for $M=1.08$ meV and 0.24 for $M=5.41$ meV. The missing flux has spread over the zone; the total is unchanged.

\subsection{Unequal layer masses}

For bare masses $m_1,m_2$ the larger calculation gives, to first order,
\begin{equation}
M_1=0.381m_1+0.160m_2,\quad M_2=0.160m_1+0.381m_2 .
\end{equation}
At fixed $m_1>0$, reducing $m_2$ from equality first closes the gap at $K_2$, when $m_2/m_1=-0.160/0.381=-0.42$. Weak masses of opposite bare sign can therefore still give $|C|=1$. The sign that matters is that of the projected mass.

The parameter $\eta$ matters too. In the first shell, $r_{\rm away}$ vanishes at $\eta=1$ and is negative beyond it, where a weak mass in one layer gives opposite projected masses. Equation \eqref{eq:C} then gives $C=0$, but only if the flat pair remains isolated and has no further touchings. With the other parameters fixed, the zero-mass remote gap is only about 5 meV at $\eta=1$ and has closed by $\eta=1.04$. In the larger calculation $r_{\rm away}$ is still $+0.012$ at $\eta=1$ and changes sign only near $\eta=1.03$, where the remote gap is already below 1 meV, so almost no range of $\eta$ is left for this case. Beyond that closing the two-cone formula does not apply. A Chern number then has to be computed over the whole zone, and only for masses that leave the band separated from its neighbours.

\section{Real devices and failure of the assumptions}

Graphene nearly aligned with hexagonal boron nitride on one side is closer to the last row of the table than to equal masses. A mass of order 10 meV is a rough scale for it. Moving from equal masses to a mass in one layer lowers the smaller first-order Dirac gap from 10.8 to $2\times1.60=3.2$ meV, but leaves $|C|=1$ in this model. The substrate's own moir\'e potential is omitted. The 70 meV width found above holds for the parameters and twist chosen here.

At 4 K the thermal energy is 0.34 meV, small beside either gap. The Coulomb scale is not small: for a moir\'e period $L=11.75$ nm and a rough relative permittivity of 10, $e^2/(4\pi\varepsilon_0\varepsilon_rL)=12$ meV, comparable with the 10.8 meV gap. The Chern numbers found here belong to the single-particle bands and do not determine the interacting ground state.

Some neglected one-particle terms can be added together: a 10 meV potential difference between layers, the relative rotation of the layer spinors, and 0.1\% heterostrain. The strain distorts the moir\'e vectors (an 11 meV scale) and displaces the Dirac cones through altered hopping (8 meV). With 10 meV masses in both layers, and for either relative sign of the displacement, the numbers remain $+1$ and $-1$. The remote gap on the mesh stays above 40 meV.

Larger strain shows a limit. With 10 meV in one layer only and 0.3\% heterostrain along $x$, the Chern numbers are still $+1$ and $-1$, but for one sign of the displacement the two flat bands overlap in energy by about 6 meV. With the strain along $y$ they overlap for both signs. A direct gap at each $\mathbf k$ keeps the integer defined; it does not ensure an insulating gap.

The argument fails if a remote gap closes, since Chern number can then pass to another band. It also has to be revised if $v_*=0$, where the touching is no longer linear, or if the flat bands have further touchings, whose flux must be included. If none of this happens and the projected masses share a sign, each flat band needs more than one phase patch.
